# Why molecular bonds raise nuclear straggling but not mean stopping: verification in Python

```python
# RESULT UNDER TEST
# An ion crosses a dilute gas of diatomic molecules on a straight line and gives
# each atom the energy T(b) >= 0 at impact parameter b. Per molecule of two equal atoms:
#   mean loss cross section  2 S,        S = int d2b T       (same as free atoms)
#   variance cross section   2 W + 2 C,  W = int d2b T^2     (2 W for free atoms)
#   C = orientation average of int d2b T(b) T(|b+s|) >= 0, s = projected bond,
#   C = (1/2pi) int q dq Tq^2 sin(qd)/(qd), about S^2/(2 pi d^2) for short range.
# Tq is the two-dimensional Fourier transform of T, d the bond length.
# Units inside: nm, eV, atomic mass unit u; time unit nm*sqrt(u/eV).
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import j0, dawsn
from scipy.stats import qmc
from pyscf import gto, scf, cc
from pyscf.data import elements

PI = np.pi
COULOMB = const.e / (4 * PI * const.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
BOHR = const.physical_constants['Bohr radius'][0] * 1e9       # nm
HARTREE = const.physical_constants['Hartree energy in eV'][0]
Z_ION, Z_ATOM = 33, 3
M_ION, M_ATOM = elements.MASSES[Z_ION], elements.MASSES[Z_ATOM]
ENERGY = 10000.0                                             # ion energy, eV
PRESSURE_TORR, TEMPERATURE, PATH_CM = 0.01, 800.0, 10.0


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


# ---------- 1. simulated gas with a Gaussian transfer, T = exp(-b^2/2), a = 1 ----------
rng = np.random.default_rng(7)
model_bond, model_areal, box, n_ions = 1.5, 0.05, 14.0, 150000


def simulated_gas(kind):
    """Mean and variance of the summed transfer for ions through random molecules."""
    per_area = 2 * model_areal if kind == 'atoms' else model_areal
    counts = rng.poisson(per_area * box**2, n_ions)
    owner = np.repeat(np.arange(n_ions), counts)
    x, y = (rng.random((2, owner.size)) - 0.5) * box
    if kind == 'atoms':
        loss = np.exp(-(x**2 + y**2) / 2)
    else:
        cosine = rng.uniform(-1, 1, owner.size) if kind == 'random' else 0.0
        half = 0.5 * model_bond * np.sqrt(1 - cosine**2)
        angle = rng.uniform(0, 2 * PI, owner.size)
        hx, hy = half * np.cos(angle), half * np.sin(angle)
        loss = (np.exp(-((x + hx)**2 + (y + hy)**2) / 2)
                + np.exp(-((x - hx)**2 + (y - hy)**2) / 2))
    total = np.bincount(owner, weights=loss, minlength=n_ions)
    return total.mean(), total.var()


x_model = model_bond / 2
model_ratio = {'atoms': 0.0, 'random': dawsn(x_model) / x_model,
               'perpendicular': np.exp(-x_model**2)}
model_mean = 2 * model_areal * 2 * PI
gas_result = {}
for kind, ratio in model_ratio.items():
    mean, var = simulated_gas(kind)
    predicted = 2 * model_areal * PI * (1 + ratio)
    gas_result[kind] = (mean, var, predicted)
    # sampling errors are near 0.3 % (mean) and 0.6 % (variance)
    assert abs(mean / model_mean - 1) < 0.015
    assert abs(var / predicted - 1) < 0.03


# ---------- 2. bond length of Li2 ----------
def li2_energy(bond, basis):
    mol = gto.M(atom=f'Li 0 0 0; Li 0 0 {10 * bond}', basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    solver = cc.CCSD(mf, frozen=2)
    solver.conv_tol = 1e-9
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot * HARTREE


scan = np.array([0.25, 0.26, 0.27, 0.28, 0.29])
scan_energy = np.array([li2_energy(r, 'def2-tzvpp') for r in scan])
curve = np.poly1d(np.polyfit(scan - 0.27, scan_energy - scan_energy.min(), 4))
roots = curve.deriv().roots
roots = roots[np.abs(roots.imag) < 1e-9].real
offset = roots[np.argmin(np.abs(roots))]
bond = 0.27 + offset
stiffness = curve.deriv(2)(offset)                            # eV/nm^2
cubic = curve.deriv(3)(offset) / 6
difference = [li2_energy(scan[i], 'def2-qzvpp') - scan_energy[i] for i in (1, 3)]
basis_shift = -(difference[1] - difference[0]) / 0.02 / stiffness
assert stiffness > 0 and abs(basis_shift) < 0.003
assert 0.25 < bond < 0.29


# ---------- 3. energy transfer from the classical scattering integral ----------
ZBL_C = (0.18175, 0.50986, 0.28022, 0.02817)
ZBL_K = (3.19980, 0.94229, 0.40290, 0.20162)


def zbl_screening(x):
    return sum(c * np.exp(-k * x) for c, k in zip(ZBL_C, ZBL_K))


def zbl_length(z1, z2):
    return 0.8854 * BOHR / (z1**0.23 + z2**0.23)


A_ION = zbl_length(Z_ION, Z_ATOM)
K_ION = Z_ION * Z_ATOM * COULOMB
KINEMATIC = 4 * M_ION * M_ATOM / (M_ION + M_ATOM)**2


def transfer(b, energy, screening=zbl_screening):
    e_cm = energy * M_ATOM / (M_ION + M_ATOM)
    low, high = np.full_like(b, 1e-7), b + 0.5
    for _ in range(70):                                       # closest approach
        r = (low + high) / 2
        outside = 1 - K_ION * screening(r / A_ION) / (r * e_cm) - (b / r)**2 > 0
        high, low = np.where(outside, r, high), np.where(outside, low, r)
    r0 = high[:, None]
    alpha, w = gauss(80, 0, PI / 2)
    u = np.sin(alpha)[None, :]
    g = 1 - K_ION * screening(r0 / (u * A_ION)) * u / (r0 * e_cm) - (b[:, None] * u / r0)**2
    theta = PI - 2 * b / high * np.sum(w * np.cos(alpha) / np.sqrt(g), axis=1)
    return KINEMATIC * energy * np.sin(theta / 2)**2


b_test = np.linspace(0.0, 0.3, 13)
e_cm_main = ENERGY * M_ATOM / (M_ION + M_ATOM)
rutherford = KINEMATIC * ENERGY / (1 + (2 * b_test * e_cm_main / K_ION)**2)
assert np.allclose(transfer(b_test, ENERGY, lambda x: 1 + 0 * x), rutherford, rtol=1e-5)

B_MAX = 0.45
b_nodes, b_weights = gauss(300, 0, B_MAX)
q_nodes, q_weights = gauss(800, 0, 800.0)
bessel = j0(np.outer(q_nodes, b_nodes))


def cross_sections(energy):
    grid = np.linspace(0, B_MAX, 300)
    spline = CubicSpline(grid, np.log(transfer(grid, energy)))

    def t_of_b(b):
        return np.where(b < B_MAX, np.exp(spline(np.minimum(b, B_MAX))), 0.0)
    t = t_of_b(b_nodes)
    area = 2 * PI * b_nodes * b_weights
    s, w = np.sum(area * t), np.sum(area * t**2)
    b_square = np.sum(area * t * b_nodes**2) / s
    t_q = bessel @ (area * t)
    c = np.sum(q_weights * t_q**2 * np.sin(q_nodes * bond)) / (2 * PI * bond)
    return t_of_b, s, w, c, b_square


t_of_b, S, W, C, b_square = cross_sections(ENERGY)
contact = S**2 / (2 * PI * bond**2)
contact_next = contact * (1 + b_square / bond**2)

# pair term from its definition: average over bond directions in real space
b1, w1 = gauss(80, 0, 0.3)
tilt, w_tilt = gauss(100, 0, PI / 2)
azimuth = (np.arange(64) + 0.5) * PI / 64
s_proj = bond * np.sin(tilt)
second = np.sqrt(b1[:, None, None]**2 + s_proj[None, :, None]**2
                 + 2 * b1[:, None, None] * s_proj[None, :, None] * np.cos(azimuth))
averaged = t_of_b(second).mean(axis=2) @ (w_tilt * np.sin(tilt))
C_direct = np.sum(2 * PI * b1 * w1 * t_of_b(b1) * averaged)
assert abs(C_direct / C - 1) < 2e-3
assert abs(contact_next / C - 1) < 0.02
assert abs(contact_next / C - 1) < abs(contact / C - 1)

# stopping against the published ZBL fit of the reduced stopping (a fit, few per cent)
eps = A_ION * e_cm_main / K_ION
s_reduced = np.log(1 + 1.1383 * eps) / (2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
S_fit = 4 * PI * A_ION * K_ION * M_ION / (M_ION + M_ATOM) * s_reduced
assert abs(S_fit / S - 1) < 0.10


# ---------- 4. full classical motion of ion and both atoms ----------
A_LI, K_LI = zbl_length(Z_ATOM, Z_ATOM), Z_ATOM**2 * COULOMB
MASS = np.array([M_ION, M_ATOM, M_ATOM])[:, None, None]
SPEED = np.sqrt(2 * ENERGY / M_ION)


def fly(b_first, b_second, angle, both=True):
    """Ion energy loss and total energy drift; atoms start at rest, ion moves along z."""
    n = b_first.size
    px, py = b_first - b_second * np.cos(angle), -b_second * np.sin(angle)
    pos, vel = np.zeros((3, 3, n)), np.zeros((3, 3, n))
    pos[0, 0], pos[0, 2] = b_first, -0.3
    pos[2, 0], pos[2, 1], pos[2, 2] = px, py, np.sqrt(bond**2 - px**2 - py**2)
    vel[0, 2] = SPEED
    pairs = [(0, 1, K_ION, A_ION)]
    if both:
        pairs += [(0, 2, K_ION, A_ION), (1, 2, K_LI, A_LI)]

    def acceleration(x):
        force = np.zeros_like(x)
        for i, j, strength, length in pairs:
            dr = x[i] - x[j]
            r = np.sqrt((dr**2).sum(axis=0))
            push = 0.0
            for c, k in zip(ZBL_C, ZBL_K):
                push = push + c * np.exp(-k * r / length) * (1 / r + k / length)
            push = strength * push / r**2 * dr
            force[i] += push
            force[j] -= push
        return force / MASS

    dt = 0.0012 / SPEED
    acc = acceleration(pos)
    for _ in range(int((0.65 + bond) / 0.0012)):
        vel += 0.5 * dt * acc
        pos += dt * vel
        acc = acceleration(pos)
        vel += 0.5 * dt * acc
    kinetic = 0.5 * MASS[:, 0] * (vel**2).sum(axis=1)
    return ENERGY - kinetic[0], np.abs(kinetic.sum(axis=0) - ENERGY)


b_check = np.linspace(0.0, 0.15, 40)
single_loss, _ = fly(b_check, b_check, 0 * b_check, both=False)
assert np.max(np.abs(single_loss - t_of_b(b_check))) < 0.005 * KINEMATIC * ENERGY

b_edge, runs = 0.12, []
for seed in range(4):
    u = qmc.Sobol(3, scramble=True, seed=seed).random_base2(12)
    bi, bj, ang = b_edge * u[:, 0], b_edge * u[:, 1], 2 * PI * u[:, 2]
    s2 = bi**2 + bj**2 - 2 * bi * bj * np.cos(ang)
    weight = (2 * PI * b_edge)**2 * bi * bj / (2 * PI * bond * np.sqrt(bond**2 - s2))
    ti, tj = t_of_b(bi), t_of_b(bj)
    loss, drift = fly(bi, bj, ang)
    assert np.quantile(drift, 0.99) < 0.01 * ENERGY
    runs.append([np.mean(weight * ti * tj),
                 np.mean(weight * (loss**2 - ti**2 - tj**2)) / 2,
                 np.mean(weight * (loss - ti - tj)) / (2 * S)])
runs = np.array(runs)
C_sampled, C_dynamic, mean_random = runs.mean(axis=0)
_, C_error, mean_error = runs.std(axis=0, ddof=1) / 2
assert abs(C_sampled / C - 1) < 0.05
assert C_dynamic > 3 * C_error
assert abs(mean_random) < 0.01

ba, wa = gauss(200, 0, 0.2)
loss, _ = fly(ba, ba, 0 * ba)
mean_aligned = np.sum(2 * PI * ba * wa * (loss - 2 * t_of_b(ba))) / (2 * S)
C_aligned = np.sum(2 * PI * ba * wa * (loss**2 - 2 * t_of_b(ba)**2)) / 2
assert abs(mean_aligned) > 3 * abs(mean_random)

# ---------- 5. the gas cell and the sizes of neglected effects ----------
density = PRESSURE_TORR * const.torr / (const.k * TEMPERATURE) * 1e-27    # per nm^3
areal = density * PATH_CM * 1e7                                          # per nm^2
mean_loss = areal * 2 * S
sigma_atoms = np.sqrt(areal * 2 * W)
sigma_molecules = np.sqrt(areal * 2 * (W + C))

v_atomic = SPEED * np.sqrt(const.e / const.atomic_mass) / (const.c * const.alpha)
S_electronic = (8 * PI * COULOMB * BOHR * Z_ION**(7 / 6) * Z_ATOM
                / (Z_ION**(2 / 3) + Z_ATOM**(2 / 3))**1.5 * v_atomic)
kT = const.k * TEMPERATURE / const.e
spread2 = kT / stiffness
stretch = 2 * spread2 / bond - 3 * cubic * kT / stiffness**2
bond_effect = -2 * stretch / bond + 3 * spread2 / bond**2
core_diameter = 0.5
between = 8 * PI * density * core_diameter * bond**2
femto = 1e-9 * np.sqrt(const.atomic_mass / const.e) * 1e15
period = 2 * PI * np.sqrt(M_ATOM / 2 / stiffness) * femto

print('Simulated gas, Gaussian transfer (T0 = 1, a = 1)')
print(f'  bond {model_bond} a, molecules per a^2: {model_areal}, ions: {n_ions}')
print(f'  predicted mean loss: {model_mean:.4f} T0')
for kind, (mean, var, predicted) in gas_result.items():
    print(f'  {kind}: mean {mean:.4f} T0, variance {var:.4f}, predicted {predicted:.4f} T0^2')
print(f'  C/W random: {model_ratio["random"]:.4f}, perpendicular: {model_ratio["perpendicular"]:.4f}')
print('Li2 bond, frozen-core CCSD')
print(f'  bond length, def2-TZVPP: {bond:.4f} nm')
print(f'  shift on going to def2-QZVPP: {basis_shift:.5f} nm')
print(f'  resulting change of pair term: {-200 * basis_shift / bond:.2f} %')
print('As ion on Li atoms, ZBL potential')
print(f'  ion energy: {ENERGY / 1000:.0f} keV; masses: {M_ION:.3f} u, {M_ATOM:.3f} u')
print(f'  screening length: {A_ION:.5f} nm')
print(f'  largest transfer to one atom: {KINEMATIC * ENERGY:.0f} eV')
for b in (0.0, 0.02, 0.05, 0.10):
    print(f'  T at b = {b:.2f} nm: {float(t_of_b(b)):.1f} eV')
print(f'  S per atom: {S:.3f} eV nm^2 (published fit: {S_fit:.3f} eV nm^2)')
print(f'  W per atom: {W:.1f} eV^2 nm^2')
print(f'  T-weighted rms impact parameter: {np.sqrt(b_square):.4f} nm')
print(f'  C, Fourier form: {C:.2f} eV^2 nm^2')
print(f'  C, direct orientation average: {C_direct:.2f} eV^2 nm^2')
print(f'  C, short-range estimate: {contact:.2f} eV^2 nm^2')
print(f'  C, with next correction: {contact_next:.2f} eV^2 nm^2')
for energy in (2000.0, 10000.0, 50000.0):
    _, s_e, w_e, c_e, _ = cross_sections(energy)
    assert c_e > 0
    print(f'  variance excess C/W at {energy / 1000:.0f} keV: {100 * c_e / w_e:.3f} %')
print('Gas cell of pure Li2')
print(f'  {PRESSURE_TORR} Torr, {TEMPERATURE:.0f} K, {PATH_CM:.0f} cm')
print(f'  molecules per area: {areal:.3f} nm^-2')
print(f'  mean nuclear loss, either gas: {mean_loss:.2f} eV')
print(f'  straggling (standard deviation), free atoms: {sigma_atoms:.2f} eV')
print(f'  straggling (standard deviation), molecules: {sigma_molecules:.2f} eV')
print(f'  extra variance: {areal * 2 * C:.0f} eV^2')
print('Neglected effects')
print(f'  C with three-body motion: {C_dynamic:.1f} +- {C_error:.1f} eV^2 nm^2')
print(f'  mean change, random bonds: {100 * mean_random:.3f} +- {100 * mean_error:.3f} %')
print(f'  mean change, bonds along beam: {100 * mean_aligned:.2f} %')
print(f'  C/W, bonds along beam, three-body motion: {C_aligned / W:.3f} (straight lines: 1)')
print(f'  electronic stopping per atom (Lindhard-Scharff): {S_electronic:.3f} eV nm^2')
print(f'  rough change of pair term by it: {100 * ((1 + S_electronic / S)**2 - 1):.0f} %')
print(f'  thermal bond stretching, first-order estimate of change of pair term: {100 * bond_effect:.1f} %')
print(f'  ion transit over bond: {bond / SPEED * femto:.2f} fs; vibration period: {period:.0f} fs')
print(f'  molecule-molecule exclusion (core {core_diameter} nm) / pair term: {between:.1e}')
print(f'  mean loss / ion energy: {100 * mean_loss / ENERGY:.2f} %')
print('all good')
```

Running it gives:

```
Simulated gas, Gaussian transfer (T0 = 1, a = 1)
  bond 1.5 a, molecules per a^2: 0.05, ions: 150000
  predicted mean loss: 0.6283 T0
  atoms: mean 0.6267 T0, variance 0.3145, predicted 0.3142 T0^2
  random: mean 0.6293 T0, variance 0.5337, predicted 0.5332 T0^2
  perpendicular: mean 0.6294 T0, variance 0.4962, predicted 0.4932 T0^2
  C/W random: 0.6974, perpendicular: 0.5698
Li2 bond, frozen-core CCSD
  bond length, def2-TZVPP: 0.2725 nm
  shift on going to def2-QZVPP: -0.00261 nm
  resulting change of pair term: 1.91 %
As ion on Li atoms, ZBL potential
  ion energy: 10 keV; masses: 74.922 u, 6.940 u
  screening length: 0.01330 nm
  largest transfer to one atom: 3104 eV
  T at b = 0.00 nm: 3103.6 eV
  T at b = 0.02 nm: 1422.3 eV
  T at b = 0.05 nm: 143.2 eV
  T at b = 0.10 nm: 4.1 eV
  S per atom: 6.632 eV nm^2 (published fit: 6.625 eV nm^2)
  W per atom: 8195.2 eV^2 nm^2
  T-weighted rms impact parameter: 0.0342 nm
  C, Fourier form: 95.85 eV^2 nm^2
  C, direct orientation average: 95.85 eV^2 nm^2
  C, short-range estimate: 94.24 eV^2 nm^2
  C, with next correction: 95.73 eV^2 nm^2
  variance excess C/W at 2 keV: 3.455 %
  variance excess C/W at 10 keV: 1.170 %
  variance excess C/W at 50 keV: 0.318 %
Gas cell of pure Li2
  0.01 Torr, 800 K, 10 cm
  molecules per area: 12.071 nm^-2
  mean nuclear loss, either gas: 160.11 eV
  straggling (standard deviation), free atoms: 444.79 eV
  straggling (standard deviation), molecules: 447.39 eV
  extra variance: 2314 eV^2
Neglected effects
  C with three-body motion: 85.1 +- 0.3 eV^2 nm^2
  mean change, random bonds: -0.024 +- 0.001 %
  mean change, bonds along beam: -34.94 %
  C/W, bonds along beam, three-body motion: -0.188 (straight lines: 1)
  electronic stopping per atom (Lindhard-Scharff): 0.573 eV nm^2
  rough change of pair term by it: 18 %
  thermal bond stretching, first-order estimate of change of pair term: -4.2 %
  ion transit over bond: 1.70 fs; vibration period: 98 fs
  molecule-molecule exclusion (core 0.5 nm) / pair term: 1.1e-07
  mean loss / ion energy: 1.60 %
all good
```
